# Phonon shifts of electron levels from perturbation sums and frozen phonons: a numerical check

```python
"""
Result under test: for a nondegenerate electron level E(x), the adiabatic
Fan plus Debye-Waller (DW) shift per phonon is one half of d2E/dx2.
x = Q*sqrt(omega/hbar) is the dimensionless coordinate of a real normal mode,
Q its mass-weighted coordinate; n phonons give <x^2> = n + 1/2.
Model: 1D crystal, cell length a, two Gaussian wells per cell, plane waves.
N = number of cells in the supercell, q = 2*pi*j/(N*a), k = electron wavevector.
Energies are in eV and lengths in m inside the program.
"""
import numpy as np
from scipy.constants import hbar, m_e, e as charge, k as boltzmann, atomic_mass

a = 0.5e-9
width = 0.05e-9
depth = np.array([8.0, 5.0])
site = np.array([0.0, 0.4]) * a
mass = np.array([20.0, 30.0]) * atomic_mass
spring_in, spring_out = 60.0, 40.0
contact = 0.5e-9            # mean-field contact strength, eV m
CUT = 12                    # plane-wave cutoff per primitive cell
STEP = 0.04                 # finite-difference step in x


def well_ft(s, g):
    return -depth[s] * np.sqrt(2*np.pi) * width * np.exp(-(g*width)**2 / 2)


def kinetic(p, N, kfrac):
    wave = 2*np.pi*(p + kfrac) / (N*a)
    return hbar**2 * wave**2 / (2*m_e) / charge


def hamiltonian(N, kfrac, shift):
    """Supercell Hamiltonian, every atom displaced by shift[cell, species]."""
    P = CUT*N
    p = np.arange(-P, P+1)
    g = np.arange(-2*P, 2*P+1) * 2*np.pi/(N*a)
    coeff = np.zeros(len(g), complex)
    for cell in range(N):
        for s in range(2):
            pos = cell*a + site[s] + shift[cell, s]
            coeff += well_ft(s, g) * np.exp(-1j*g*pos) / (N*a)
    return np.diag(kinetic(p, N, kfrac)) + coeff[p[:, None] - p[None, :] + 2*P]


def normal_mode(N, j, branch):
    phase = np.exp(-2j*np.pi*j/N)
    off = -(spring_in + spring_out*phase) / np.sqrt(mass[0]*mass[1])
    total = spring_in + spring_out
    dyn = np.array([[total/mass[0], off], [np.conj(off), total/mass[1]]])
    if j == 0:
        dyn = dyn.real
    w2, vec = np.linalg.eigh(dyn)
    return np.sqrt(w2[branch]), vec[:, branch]


def pattern(N, j, branch, part):
    """Atomic displacements (m) per unit x; part is np.real or np.imag."""
    omega, vec = normal_mode(N, j, branch)
    wave = np.exp(2j*np.pi*j*np.arange(N)/N)[:, None] * vec[None, :]
    norm = 1.0 if j == 0 else 2.0
    u = np.sqrt(hbar/omega) * np.sqrt(norm/(N*mass))[None, :] * part(wave)
    force = np.empty_like(u)
    force[:, 0] = (-spring_in*(u[:, 0]-u[:, 1])
                   - spring_out*(u[:, 0]-np.roll(u[:, 1], 1)))
    force[:, 1] = (-spring_in*(u[:, 1]-u[:, 0])
                   - spring_out*(u[:, 1]-np.roll(u[:, 0], -1)))
    inertia = mass[None, :] * omega**2 * u
    assert np.max(abs(inertia + force)) < 1e-9*np.max(abs(inertia))
    assert abs(np.sum(mass*u**2)*omega/hbar - 1) < 1e-10
    return u


def bloch(N, kfrac, r):
    """Primitive-cell bands at wavevector k + 2*pi*r/(N*a)."""
    p = np.arange(-CUT*N, CUT*N+1)
    p = p[(p - r) % N == 0]
    g = (p[:, None] - p[None, :]) * 2*np.pi/(N*a)
    H = np.diag(kinetic(p, N, kfrac)).astype(complex)
    for s in range(2):
        H += well_ft(s, g)*np.exp(-1j*g*site[s])/a
    energy, vec = np.linalg.eigh(H)
    return p, energy, vec


def perturbative(N, kfrac, band, j, branch):
    """Fan and DW shift per phonon from primitive-cell Bloch states."""
    omega, pol = normal_mode(N, j, branch)
    p, en, vec = bloch(N, kfrac, 0)
    state, E0 = vec[:, band], en[band]
    fan, intraband, gap = 0.0, 0.0, np.inf
    for sign in (1, -1):
        p2, en2, vec2 = bloch(N, kfrac, sign*j)
        g = (p2[:, None] - p[None, :]) * 2*np.pi/(N*a)
        D = np.zeros(g.shape, complex)
        for s in range(2):
            amp = pol[s] if sign == 1 else np.conj(pol[s])
            D += (amp*np.sqrt(hbar/(omega*N*mass[s])) * (-1j*g)
                  * well_ft(s, g)*np.exp(-1j*g*site[s])/a)
        terms = abs(vec2.conj().T @ D @ state)**2 / (E0 - en2)
        fan += 0.5*np.sum(terms)
        intraband += 0.5*terms[band]
        gap = min(gap, np.min(abs(E0 - en2)))
    g = (p[:, None] - p[None, :]) * 2*np.pi/(N*a)
    first, dw, curv = [], 0.0, []
    for s in range(2):
        base = well_ft(s, g)*np.exp(-1j*g*site[s])/a
        first.append(vec.conj().T @ (-1j*g*base) @ state)
        W = np.real(state.conj() @ (-g**2*base) @ state)
        curv.append(W)
        dw += 0.5*abs(pol[s])**2*hbar/(omega*mass[s])*W/N
    # translation invariance: second-order elements from first-order ones
    other = np.arange(len(en)) != band
    both = first[0] + first[1]
    for s in range(2):
        rule = -2*np.sum(np.real(np.conj(first[s])*both)[other]
                         / (E0 - en[other]))
        assert abs(rule - curv[s]) < 1e-6*max(abs(np.array(curv)))
    full = np.zeros(2*CUT*N+1, complex)
    full[p + CUT*N] = state
    return dict(fan=fan, dw=dw, E0=E0, gap=gap, intra=intraband, ref=full)


def tracked(N, kfrac, shift, ref):
    en, vec = np.linalg.eigh(hamiltonian(N, kfrac, shift))
    return en[np.argmax(abs(vec.conj().T @ ref))]


def second_diff(f, h):
    return (-f(2*h) + 16*f(h) - 30*f(0.0) + 16*f(-h) - f(-2*h)) / (12*h*h)


def first_diff(f, h):
    return (-f(2*h) + 8*f(h) - 8*f(-h) + f(-2*h)) / (12*h)


def frozen(N, kfrac, j, branch, part, ref):
    u = pattern(N, j, branch, part)
    return 0.5*second_diff(lambda x: tracked(N, kfrac, x*u, ref), STEP)


# Perturbation theory in the primitive cell against displaced supercells
worst, cases = 0.0, 0
for kfrac in (0.0, 0.3):
    for band in range(3):
        for branch in (0, 1):
            r = perturbative(4, kfrac, band, 1, branch)
            for part in (np.real, np.imag):
                fd = frozen(4, kfrac, 1, branch, part, r['ref'])
                err = abs(fd-r['fan']-r['dw'])/(abs(r['fan'])+abs(r['dw']))
                worst = max(worst, err)
                cases += 1
assert worst < 2e-5, worst

N = 4
omega, pol = normal_mode(N, 1, 1)
quantum = hbar*omega/charge
main = perturbative(N, 0.0, 0, 1, 1)
s_pt = main['fan'] + main['dw']
s_cos = frozen(N, 0.0, 1, 1, np.real, main['ref'])
s_sin = frozen(N, 0.0, 1, 1, np.imag, main['ref'])
acoustic = perturbative(N, 0.0, 0, 1, 0)
s_ac = frozen(N, 0.0, 1, 0, np.real, acoustic['ref'])
big = perturbative(8, 0.0, 0, 2, 1)
s_big = frozen(8, 0.0, 2, 1, np.real, big['ref'])
size = abs(main['fan']) + abs(main['dw'])
assert abs(s_big - s_cos/2) < 2e-5*size

# Remainder of the average over the oscillator ground-state density
u_main = pattern(N, 1, 1, np.real)
node, weight = np.polynomial.hermite.hermgauss(12)


def average_shift(scale):
    vals = [tracked(N, 0.0, scale*t*u_main, main['ref']) for t in node]
    return np.dot(weight, np.array(vals) - main['E0'])/np.sqrt(np.pi)


def remainder(scale):
    return average_shift(scale) - 0.5*scale**2*s_pt


order_ratio = remainder(0.4)/remainder(0.2)
assert abs(order_ratio - 16) < 1.0, order_ratio
zero_average = average_shift(1.0)


# Electron and quantised mode diagonalised together at weak coupling
def quantised(Ncell, u, w, index):
    h = 0.02
    zero = np.zeros((Ncell, 2))
    H0, Hp, Hm = (hamiltonian(Ncell, 0.0, zero + t*u) for t in (0, h, -h))
    A, B = (Hp-Hm)/(2*h), (Hp+Hm-2*H0)/h**2
    en, vec = np.linalg.eigh(H0)
    state = vec[:, index]
    dim, scale = 6, 0.01
    lower = np.diag(np.sqrt(np.arange(1, dim)), 1)
    X = (lower + lower.T)/np.sqrt(2)
    # x^2 from a larger space, so that its last diagonal element is right
    low2 = np.diag(np.sqrt(np.arange(1, dim+2)), 1)
    X2 = (((low2+low2.T) @ (low2+low2.T))/2)[:dim, :dim]
    H = (np.kron(H0, np.eye(dim))
         + np.kron(np.eye(len(en)), np.diag(w*(np.arange(dim)+0.5)))
         + scale*np.kron(A, X) + 0.5*scale**2*np.kron(B, X2))
    full_en, full_vec = np.linalg.eigh(H)
    g2 = abs(vec.conj().T @ A @ state)**2
    delta = en[index] - en
    Bnn = np.real(state.conj() @ B @ state)
    exact, formula = [], []
    for n in (0, 1):
        target = np.kron(state, np.eye(dim)[n])
        pick = np.argmax(abs(full_vec.conj().T @ target))
        exact.append((full_en[pick]-en[index]-w*(n+0.5))/scale**2)
        formula.append(np.sum(g2/2*(n/(delta+w) + (n+1)/(delta-w)))
                       + 0.5*Bnn*(n+0.5))
    other = np.arange(len(en)) != index
    adiabatic = np.sum(g2[other]/delta[other]) + 0.5*Bnn
    measure = np.sum(g2[other]/abs(delta[other])) + abs(Bnn)/2
    diagonal = -g2[index]/(2*w)
    for x, y in zip(exact, formula):
        assert abs(x-y) < 2e-3*(measure + abs(diagonal)), (x, y)
    return exact, adiabatic, measure, diagonal


exact, adiabatic, measure, _ = quantised(N, u_main, quantum, 0)
per_phonon = exact[1] - exact[0]
bound = abs(main['fan'])*quantum**2/(main['gap']**2-quantum**2)
assert abs(per_phonon - s_pt) < 1.1*bound + 1e-3*measure

omega0, pol0 = normal_mode(1, 0, 1)
quantum0 = hbar*omega0/charge
u_ring = pattern(1, 0, 1, np.real)
ex0, ad0, meas0, diag0 = quantised(1, u_ring, quantum0, 0)

# Thermal mean of x^2 from an explicit Boltzmann sum
T = 300.0
beta = charge/(boltzmann*T)
levels = np.arange(400)
ladder = np.diag(np.sqrt(np.arange(1, 401)), 1)
x_op = (ladder + ladder.T)/np.sqrt(2)
x2_diag = np.diag(x_op @ x_op)[:400]
boltz = np.exp(-beta*quantum*levels)
x2_mean = np.sum(boltz*x2_diag)/np.sum(boltz)
n_bose = 1/np.expm1(beta*quantum)
assert abs(x2_mean - (n_bose+0.5)) < 1e-10


# Self-consistent ring of one cell: two electrons in the lowest orbital
def scf_matrix(shift):
    H0 = hamiltonian(1, 0.0, np.asarray(shift).reshape(1, 2))
    M = len(H0)
    idx = np.arange(M)[:, None] - np.arange(M)[None, :] + M - 1
    rho = np.zeros(2*M-1, complex)
    for _ in range(120):
        _, v = np.linalg.eigh(H0 + contact*rho[idx])
        new = 2/a*np.correlate(v[:, 0], v[:, 0], 'full')
        change = contact*np.max(abs(new-rho))
        rho += 0.5*(new-rho)
    assert change < 1e-11, change
    return H0 + contact*rho[idx]


d = u_ring[0]
level = 1
H_ref = scf_matrix([0.0, 0.0])
en, vec = np.linalg.eigh(H_ref)
state = vec[:, level]
other = np.arange(len(en)) != level
H1 = first_diff(lambda x: scf_matrix(x*d), STEP)
H2 = second_diff(lambda x: scf_matrix(x*d), STEP)
fan_scf = np.sum((abs(vec.conj().T @ H1 @ state)**2)[other]
                 / (en[level]-en[other]))
dw_scf = 0.5*np.real(state.conj() @ H2 @ state)
s_scf = 0.5*second_diff(
    lambda x: np.linalg.eigvalsh(scf_matrix(x*d))[level], STEP)
assert abs(s_scf-fan_scf-dw_scf) < 1e-4*(abs(fan_scf)+abs(dw_scf))

# Rigid-ion DW term and the mixed second derivative that it leaves out
small = 0.2e-12
one, two = np.array([small, 0.0]), np.array([0.0, small])
V = [vec.conj().T @ ((scf_matrix(t)-scf_matrix(-t))/(2*small)) @ state
     for t in (one, two)]
W = [-2*np.sum(np.real(np.conj(v)*(V[0]+V[1]))[other]
               / (en[level]-en[other])) for v in V]
dw_rigid = 0.5*(d[0]**2*W[0] + d[1]**2*W[1])
mixed = (scf_matrix(one+two) - scf_matrix(one-two)
         - scf_matrix(two-one) + scf_matrix(-one-two))/(4*small**2)
V12 = np.real(state.conj() @ mixed @ state)
missing = -0.5*V12*(d[0]-d[1])**2
assert abs(dw_scf-dw_rigid-missing) < 0.02*abs(missing), (dw_scf, dw_rigid)


def show(label, value, unit, digits=6):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("cell length a", a*1e9, "nm")
show("well width", width*1e9, "nm")
show("well depth, atom 1", depth[0], "eV")
show("well depth, atom 2", depth[1], "eV")
show("position of atom 2", site[1]/a, "a")
show("mass of atom 1", mass[0]/atomic_mass, "u")
show("mass of atom 2", mass[1]/atomic_mass, "u")
show("spring inside cell", spring_in, "N/m")
show("spring between cells", spring_out, "N/m")
show("cells in main supercell", N, "")
show("optical omega at q", omega, "rad/s")
show("optical phonon energy", quantum*1e3, "meV")
amp = np.sqrt(2*hbar/(omega*N*mass))*abs(pol)*1e12
show("wave amplitude at x=1, atom 1", amp[0], "pm")
show("wave amplitude at x=1, atom 2", amp[1], "pm")
show("undisplaced level", main['E0'], "eV", 8)
show("nearest coupled level distance", main['gap']*1e3, "meV")
show("Fan per phonon", main['fan']*1e3, "meV")
show("  of which same band", main['intra']*1e3, "meV")
show("DW per phonon", main['dw']*1e3, "meV")
show("Fan + DW per phonon", s_pt*1e3, "meV")
show("half curvature, cosine wave", s_cos*1e3, "meV")
show("half curvature, sine wave", s_sin*1e3, "meV")
show("Fan + DW per phonon", s_pt*charge, "J")
show("half curvature, 8 cells", s_big*1e3, "meV")
show("acoustic Fan + DW", (acoustic['fan']+acoustic['dw'])*1e3, "meV")
show("acoustic half curvature", s_ac*1e3, "meV")
show("supercell comparisons (half are symmetry copies)", cases, "")
show("largest relative mismatch", worst, "", 2)
show("quantised mode at weak coupling, per phonon", per_phonon*1e3, "meV")
show("quantised mode at weak coupling, zero-point", exact[0]*1e3, "meV")
show("adiabatic zero-point", s_pt/2*1e3, "meV")
show("E(x) over ground-state density, cosine wave", zero_average*1e3, "meV")
show("remainder ratio, amplitude x2", order_ratio, "", 4)
show("temperature", T, "K")
show("mean phonon number", n_bose, "")
show("adiabatic one-mode shift at T", (n_bose+0.5)*s_pt*1e3, "meV")
show("adiabatic cosine+sine shift at T", (2*n_bose+1)*s_pt*1e3, "meV")
show("ring phonon energy", quantum0*1e3, "meV")
show("ring n-independent diagonal term", diag0*1e3, "meV")
show("ring quantised at weak coupling, zero-point", ex0[0]*1e3, "meV")
show("ring quantised at weak coupling, per phonon", (ex0[1]-ex0[0])*1e3, "meV")
show("ring adiabatic per phonon", ad0*1e3, "meV")
show("contact strength, SCF ring", contact*1e9, "eV nm")
show("SCF ring Fan", fan_scf*1e3, "meV")
show("SCF ring full DW", dw_scf*1e3, "meV")
show("SCF ring Fan + full DW", (fan_scf+dw_scf)*1e3, "meV")
show("SCF ring half curvature", s_scf*1e3, "meV")
show("SCF ring rigid-ion DW", dw_rigid*1e3, "meV")
show("SCF ring missing mixed term", missing*1e3, "meV")
print("no test failed")
```

Running it gives:

```
cell length a: 0.5 nm
well width: 0.05 nm
well depth, atom 1: 8 eV
well depth, atom 2: 5 eV
position of atom 2: 0.4 a
mass of atom 1: 20 u
mass of atom 2: 30 u
spring inside cell: 60 N/m
spring between cells: 40 N/m
cells in main supercell: 4
optical omega at q: 6.59678e+13 rad/s
optical phonon energy: 43.4208 meV
wave amplitude at x=1, atom 1: 3.91299 pm
wave amplitude at x=1, atom 2: 2.41609 pm
undisplaced level: -3.7329206 eV
nearest coupled level distance: 276.27 meV
Fan per phonon: -3.96133 meV
  of which same band: -1.65116 meV
DW per phonon: 1.28265 meV
Fan + DW per phonon: -2.67868 meV
half curvature, cosine wave: -2.67868 meV
half curvature, sine wave: -2.67868 meV
Fan + DW per phonon: -4.29172e-22 J
half curvature, 8 cells: -1.33934 meV
acoustic Fan + DW: -2.31374 meV
acoustic half curvature: -2.31374 meV
supercell comparisons (half are symmetry copies): 24
largest relative mismatch: 9.7e-08
quantised mode at weak coupling, per phonon: -2.72063 meV
quantised mode at weak coupling, zero-point: -1.22033 meV
adiabatic zero-point: -1.33934 meV
E(x) over ground-state density, cosine wave: -1.34845 meV
remainder ratio, amplitude x2: 15.98
temperature: 300 K
mean phonon number: 0.229181
adiabatic one-mode shift at T: -1.95324 meV
adiabatic cosine+sine shift at T: -3.90649 meV
ring phonon energy: 46.6284 meV
ring n-independent diagonal term: -15.8296 meV
ring quantised at weak coupling, zero-point: -17.6953 meV
ring quantised at weak coupling, per phonon: -3.77349 meV
ring adiabatic per phonon: -3.7732 meV
contact strength, SCF ring: 0.5 eV nm
SCF ring Fan: -2.0384 meV
SCF ring full DW: 7.14642 meV
SCF ring Fan + full DW: 5.10802 meV
SCF ring half curvature: 5.10802 meV
SCF ring rigid-ion DW: 7.51191 meV
SCF ring missing mixed term: -0.365556 meV
no test failed
```
